# Zero-Energy Scattering of Electrons by Neutral Hydrogenic Donors

## Problem

An electron in a single isotropic parabolic band of mass \(m\) scatters from a neutral donor in a crystal of relative permittivity \(\kappa\). The donor is hydrogenic: a fixed charge \(+e\) binds one electron through the screened Coulomb attraction. The singlet and triplet scattering lengths are \(a_s=5.97\,a^*\) and \(a_t=1.77\,a^*\), where \(a^*\) is the effective Bohr radius. Spins are unpolarised.

1. Show that the problem is electron–hydrogen scattering in scaled units, and find the zero-energy cross-section for one spin channel.
2. Combine the channels and evaluate the unpolarised cross-section. How much comes from exchange of antiparallel spins, and what changes if all spins are parallel?
3. Derive a variational expression for the lengths and use it to judge the given values.
4. Estimate the cross-section at finite energy. Apply it to lightly doped GaAs at 4.2 K, and size the main effects left out.

## Solution

### 1. Scaling and one channel

With the donor core at the origin, the two-electron Hamiltonian is

\[
H=-\frac{\hbar^2}{2m}(\nabla_1^2+\nabla_2^2)-\frac{e^2}{4\pi\epsilon_0\kappa}\left(\frac1{r_1}+\frac1{r_2}-\frac1{r_{12}}\right).
\]

Measure length in \(a^*=4\pi\epsilon_0\kappa\hbar^2/(me^2)\) and energy in \(\hbar^2/(ma^{*2})=2\,\mathrm{Ry}^*\). Both prefactors then equal this energy unit, and

\[
H=-\tfrac12\nabla_1^2-\tfrac12\nabla_2^2-\frac1{r_1}-\frac1{r_2}+\frac1{r_{12}} .
\]

This is the hydrogen problem with a fixed nucleus. The donor ground state is \(\varphi(r)=e^{-r}/\sqrt\pi\), with energy \(-\tfrac12\). Below, \(k\) is in units of \(1/a^*\), so the free electron's energy is \(k^2/2\), or \(k^2\,\mathrm{Ry}^*\).

In one spin channel the outer wave is \(e^{ikz}+f e^{ikr}/r\). As \(k\to0\) it becomes \(1+f/r\). The scattering length is defined by the zero-energy form \(1-a/r\), so \(f=-a\). This amplitude has no angular dependence, and

\[
\sigma=\int|f|^2\,d\Omega=4\pi a^2 .
\]

Isotropy also makes the average of \(1-\cos\theta\) equal to one, so the momentum-transfer cross-section has the same value.

Higher partial waves must vanish in this limit. The longest-ranged force is the attraction \(V=-\alpha/(2r^4)\) to the dipole that the electron induces in the donor. For \(l\ge1\) the centrifugal barrier keeps a slow electron outside, and the Born phase shift is

\[
\delta_l\simeq-2k\int_0^\infty j_l^2(kr)\,V\,r^2dr=\alpha k^2\int_0^\infty\frac{j_l^2(x)}{x^2}\,dx .
\]

The integral converges for \(l\ge1\). The partial cross-section \(4\pi(2l+1)\sin^2\delta_l/k^2\) is then proportional to \(k^2\) and disappears at \(k=0\).

### 2. Combining the spin channels

The total wavefunction changes sign when the electrons are interchanged. The singlet spin state is odd, so its spatial function is even; the three triplet states are even, so their spatial function is odd. The Hamiltonian contains no spin operators and conserves total spin. The amplitude is therefore an operator on the two spins,

\[
F=-(a_sP_s+a_tP_t),
\]

where \(P_s\) and \(P_t\) project on the singlet and triplet.

Write the free spin first and the bound spin second. For parallel spins the state is a triplet and the amplitude is \(-a_t\). For antiparallel spins,

\[
|{\uparrow\downarrow}\rangle=\frac{|T_0\rangle+|S\rangle}{\sqrt2},\qquad
|{\downarrow\uparrow}\rangle=\frac{|T_0\rangle-|S\rangle}{\sqrt2}.
\]

Acting with \(F\) and projecting on the two final states gives

\[
F_{\uparrow\downarrow\to\uparrow\downarrow}=-\frac{a_t+a_s}{2},\qquad
F_{\uparrow\downarrow\to\downarrow\uparrow}=-\frac{a_t-a_s}{2}.
\]

These final spin states are orthogonal, so their probabilities add:

\[
\sigma_{\uparrow\downarrow}=4\pi\,\frac{(a_s+a_t)^2+(a_s-a_t)^2}{4}=2\pi(a_s^2+a_t^2),\qquad \sigma_{\uparrow\uparrow}=4\pi a_t^2 .
\]

Unpolarised spins are parallel half of the time and antiparallel half of the time. Hence

\[
\sigma_0=\tfrac12\,4\pi a_t^2+\tfrac12\,2\pi(a_s^2+a_t^2)=\pi(a_s^2+3a_t^2).
\]

The same result reads \(4\pi(\tfrac14a_s^2+\tfrac34a_t^2)\): one singlet and three triplet states share the weight. One electron leaves and one stays bound, and the outgoing electron is counted once over the full sphere. No further identity factor is needed.

The numbers are

\[
\sigma_0=\pi(35.641+9.399)\,a^{*2}=(111.97+29.53)\,a^{*2}=141.5\,a^{*2}.
\]

An explicit sum over four initial and four final spin states also gives 141.50. Rounding of the lengths by half a unit in their last digit allows 141.14 to 141.85, so the fourth digit has no physical content.

The singlet supplies 79% of the result despite its weight of one quarter, because the lengths enter squared. Squaring the mean length \((a_s+3a_t)/4=2.82\,a^*\) would give \(99.9\,a^{*2}\). That is the wrong order of operations: it discards the spin-dependent part of the amplitude, which also scatters.

Exchange of antiparallel spins contributes, after the average over initial spins,

\[
\sigma_{\rm ex}=\tfrac12\,4\pi\,\frac{(a_s-a_t)^2}{4}=\frac{\pi}{2}(a_s-a_t)^2=27.7\,a^{*2}.
\]

It is already contained in \(\sigma_0\). If all spins are parallel, the cross-section falls to \(4\pi a_t^2=39.4\,a^{*2}\). For antiparallel pairs it is \(243.6\,a^{*2}\), and the mean of the two returns 141.5.

### 3. Where the lengths come from

Let \(L=H+\tfrac12\), so that the exact zero-energy state obeys \(L\Psi=0\). Its form is

\[
\Psi\to\frac{1}{\sqrt2}(1\pm P_{12})\,\varphi(r_2)\left(1-\frac a{r_1}\right),
\]

with plus for the singlet and \(P_{12}\) interchanging positions. Take a trial function \(\tilde\Psi=\Psi+\delta\) of the same form with length \(\tilde a\). At large distance, the outer factor of \(\delta\) is \((a-\tilde a)/r\). Since \(L\Psi=0\),

\[
\langle\tilde\Psi|L|\tilde\Psi\rangle=\langle\Psi|L|\delta\rangle+\langle\delta|L|\delta\rangle .
\]

The first term is a surface term. By Green's theorem on a large sphere of radius \(R\), with outer factors \(1\) and \((a-\tilde a)/r\),

\[
\langle\Psi|L|\delta\rangle=-\tfrac12\,4\pi R^2\left(-\frac{a-\tilde a}{R^2}\right)=2\pi(a-\tilde a).
\]

Therefore

\[
J\equiv\tilde a+\frac{\langle\tilde\Psi|L|\tilde\Psi\rangle}{2\pi}=a+\frac{\langle\delta|L|\delta\rangle}{2\pi}.
\]

The error of \(J\) is of second order. This is the Kohn principle at zero energy.

Now write \(\tilde\Psi=\Psi_0-\tilde a\Psi_1+\sum_ic_i\chi_i\). Here \(\Psi_0\) has outer factor 1, \(\Psi_1\) has a factor that tends to \(1/r\) and is regular at the origin, and the \(\chi_i\) decay. Collect the parameters in \(w=(-\tilde a,c_1,c_2,\dots)\). Let \(M_{00}=\langle\Psi_0|L|\Psi_0\rangle\), let \(\mathbf m\) hold the elements of \(L\Psi_0\) with \(\Psi_1,\chi_1,\dots\), and let \(K\) be the matrix of \(L\) among those functions. The surface term gives \(\langle\Psi_0|L|\Psi_1\rangle=\langle\Psi_1|L|\Psi_0\rangle+2\pi\). The extra contribution to \(\langle\tilde\Psi|L|\tilde\Psi\rangle\) is \(-2\pi\tilde a\), which cancels the first term of \(J\):

\[
J=\frac{M_{00}+2w^T\mathbf m+w^TKw}{2\pi}.
\]

Setting the derivative to zero gives \(w=-K^{-1}\mathbf m\), and

\[
J=\frac{M_{00}-\mathbf m^TK^{-1}\mathbf m}{2\pi}.
\]

When is this an upper bound? Without a bound state in the channel, \(L\) has no negative expectation value, so \(J\ge a\). Suppose instead that there is one bound state and that the decaying functions contain a \(\chi\) with \(\langle\chi|L|\chi\rangle<0\). At the stationary point \(\langle\chi|L|\tilde\Psi\rangle=0\), hence \(\langle\chi|L|\delta\rangle=0\). If \(\langle\delta|L|\delta\rangle\) were also negative, \(\chi\) and \(\delta\) would span two negative directions, contrary to the assumption of one bound state. The bound survives. The slow \(1/r\) tail of \(\delta\) is harmless here, since cutting it off near radius \(R\) costs an energy of order \(1/R\).

The principle was evaluated with 68 decaying functions. Of these, 56 are \(r_1^lr_2^mr_{12}^ne^{-r_1/2-r_2}\) with \(l+m+n\le5\), and 12 are slowly decaying dipole functions containing \(\mathbf r_1\cdot\mathbf r_2\). All are symmetrised or antisymmetrised. The matrix of \(L\) had one negative eigenvalue in the singlet and none in the triplet.

| Trial space | \(a_s/a^*\) | \(a_t/a^*\) |
|---|---:|---:|
| donor frozen in \(\varphi\), with exchange (six decaying functions) | 8.118 | 2.349 |
| \(l+m+n\le4\), plus dipole functions | 5.973 | 1.776 |
| \(l+m+n\le5\), plus dipole functions | 5.972 | 1.776 |

The best values lie 0.03% and 0.3% above the given lengths and give \(141.8\,a^{*2}\). They support the inputs within this hydrogenic model. Freezing the donor gives \(259\,a^{*2}\) in this small trial space, or roughly 80% more than 141.5: the response of the bound electron is essential.

The singlet calculation binds a second electron by \(0.0555\,\mathrm{Ry}^*\). Its outer radial function is \(e^{-\kappa_br}\) with \(\kappa_b=\sqrt{0.0555}=0.236\). For a force of negligible range, the logarithmic derivative at the origin would be the same at zero energy. Since \(r-a\) has logarithmic derivative \(-1/a\) there, this gives \(a_s\approx1/\kappa_b=4.2\,a^*\). The estimate is 29% below 5.97, but it explains why the singlet length is positive and large: the channel has a weakly bound state.

### 4. Finite energy and GaAs at 4.2 K

**Energy dependence.** The s-wave amplitude is \(f=1/(k\cot\delta-ik)\). Keeping the leading relation \(\tan\delta=-ka\) gives \(|f|^2=a^2/(1+k^2a^2)\), and

\[
\sigma(k)\simeq\pi\left[\frac{a_s^2}{1+k^2a_s^2}+\frac{3a_t^2}{1+k^2a_t^2}\right].
\]

The zero-energy result therefore requires \(ka_s\ll1\). The denominator keeps each channel below the unitary limit \(4\pi/k^2\), but effective-range and polarisation terms are missing.

A simpler potential, without a polarisation tail, tests the form at small \(k|a|\). The static hydrogen potential \(-(1+1/r)e^{-2r}\), without exchange or polarisation, has \(a=-9.447\). At \(k=0.03\) direct integration gives \(1025.7\,a^{*2}\). The form gives 1038.1, which is 1.2% too high, while the constant \(4\pi a^2=1121.5\) is 9% too high. Here \(k|a|=0.28\), so the test does not cover \(k|a|\) above one or the effect of a polarisation tail.

**Parameters.** Rough typical GaAs values are mass 0.067 of the free-electron mass and permittivity 12.9. They give \(a^*=10.19\) nm and \(\mathrm{Ry}^*=5.48\) meV. Take \(1.1\times10^{14}\) donors and \(1.0\times10^{13}\) acceptors per cm³, a lightly doped, partly compensated layer. Each acceptor takes an electron from a donor. At 4.2 K the free density is only about \(10^9\) cm⁻³, so \(N=1.0\times10^{14}\) cm⁻³ donors are neutral and \(2.0\times10^{13}\) cm⁻³ centres are charged.

The zero-energy cross-section and mean free path are

\[
\sigma_0=141.5\times(10.19\ \mathrm{nm})^2=1.47\times10^4\ \mathrm{nm^2},\qquad
\ell=\frac1{N\sigma_0}=681\ \mathrm{nm}.
\]

At the mean thermal energy \(1.5k_BT=0.543\) meV, however, \(k=\sqrt{0.543/5.478}=0.315\) and \(ka_s=1.88\). The limit does not apply. The estimate becomes

\[
\sigma=\left(\frac{111.97}{1+1.879^2}+\frac{29.53}{1+0.557^2}\right)a^{*2}=47.2\,a^{*2},
\]

one third of \(\sigma_0\). It omits the effective range and the polarisation term, and it is too low. In the singlet the effective range dominates. Write \(k\cot\delta=-1/a_s+r_ek^2/2\) and require the bound state at \(k=i\kappa_b\). This gives \(1/a_s=\kappa_b-r_e\kappa_b^2/2\), so \(r_e\approx2.45\,a^*\), and the singlet term rises from 24.7 to 31.0. Accurate electron–hydrogen phase shifts at this \(k\) give about \(68\,a^{*2}\) for the s wave, \(73\,a^{*2}\) for the total and \(82\,a^{*2}\) for the momentum-transfer cross-section. Erginsoy's formula for momentum transfer, \(20/k\), gives \(63.5\,a^{*2}\) at 4.2 K, about a fifth below that last value. Its \(1/k\) growth cannot describe the zero-energy limit, where \(\sigma\) is finite.

**Mobility.** For nondegenerate electrons, the Boltzmann equation weights the relaxation time \(\tau=1/(N\sigma v)\) by the density of states, \(\propto E^{1/2}\), by \(v^2\propto E\), and by \(e^{-E/k_BT}\). With \(x=E/k_BT\),

\[
\mu=\frac em\,\frac{\int_0^\infty x^{3/2}\tau e^{-x}dx}{\Gamma(5/2)},\qquad \Gamma(5/2)=\frac{3\sqrt\pi}4 .
\]

If \(\sigma=\sigma_0\), then \(\tau=(N\sigma_0)^{-1}\sqrt{m/(2k_BT)}\,x^{-1/2}\). The remaining integral \(\int xe^{-x}dx\) is one, and

\[
\mu=\frac{4e}{3N\sigma_0\sqrt{2\pi mk_BT}}=3.1\times10^5\ \mathrm{cm^2/Vs}.
\]

Using \(\sigma(k)\) instead raises this to \(1.0\times10^6\) cm²/Vs, with donor density and temperature held fixed. Both values count neutral donors alone. The second is too high by about 70%, because \(\sigma(k)\) is too small: the momentum-transfer cross-section from accurate phase shifts gives about \(6\times10^5\) cm²/Vs.

**Polarisation.** In a unit field along \(z\), the first-order change of the donor state is \(-h\varphi\), with \(h=(r+r^2/2)\cos\theta\). To verify it, note that \(\nabla^2h=2\cos\theta\) and \(\partial_rh=(1+r)\cos\theta\). The donor Hamiltonian minus its ground energy, acting on \(h\varphi\), gives \((-\tfrac12\nabla^2h+\partial_rh)\varphi=z\varphi\), as required. The polarisability is

\[
\alpha=2\langle zh\rangle=\tfrac23\langle r^2+\tfrac12r^3\rangle=\tfrac23(3+3.75)=4.5\,a^{*3}.
\]

With \(j_0(x)=\sin x/x\), the Born formula of part 1 gives the tail's contribution to \(-\tan\delta/k\) as \(-\alpha\int\sin^2(kr)/(k^2r^4)\,dr\). Subtracting its \(k\to0\) form, \(-\alpha\int dr/r^2\), removes the divergence at small \(r\). To first order in the tail, \(-\tan\delta/k\) therefore differs from its zero-energy value \(a\) by

\[
\Delta a=\alpha k\int_0^\infty\frac{x^2-\sin^2x}{x^4}dx=\frac{\pi\alpha k}3 .
\]

Three integrations by parts reduce the integral to \(\tfrac23\int_0^\infty(\sin2x/x)\,dx=\pi/3\). At \(k=0.315\) the shift is \(1.48\,a^*\), which is 84% of \(a_t\) and 25% of \(a_s\). A leading correction of this size shows that the expansion in \(k\) has reached its limit. Replacing each length \(a\) by \(a+\Delta a\) in \(\sigma(k)\) gives about \(76\,a^{*2}\) instead of 47.2. This lies near the accurate s-wave value of 68 only because two errors partly cancel: the singlet term is 26.8 instead of 31.5, and the triplet term is 48.7 instead of 37.0. These simple forms therefore fix the cross-section at this energy only roughly.

For the p wave, the integral in part 1 is \(\pi/15\). The tail alone then gives \(\delta_1=\pi\alpha k^2/15=0.093\), and its cross-section \(12\pi\sin^2\delta_1/k^2\) is \(3.3\,a^{*2}\), or 7% of 47.2. The mobility depends on momentum transfer, where the s and p waves also interfere. In each spin channel this adds \(-(8\pi/k^2)\sin\delta_0\sin\delta_1\cos(\delta_0-\delta_1)\). With \(\tan\delta_0=-ka\) and the spin weights \(\tfrac14\) and \(\tfrac34\), the sum is about \(9\,a^{*2}\), so the p wave matters more for the mobility than for the total cross-section. The tail value of \(\delta_1\) ignores exchange, which splits it into about 0.016 for the singlet and 0.118 for the triplet. The interference term is then about \(10\,a^{*2}\), almost all from the triplet.

**Charged centres.** For a Coulomb centre, the impact parameter for a 90° deflection is \(b=a^*\,\mathrm{Ry}^*/E=103\) nm. Integrating the Rutherford law with weight \(1-\cos\theta\), and cutting off at half the spacing of charged centres, \(b_m=184\) nm, gives the Conwell–Weisskopf form

\[
\sigma_I=2\pi b^2\ln\left(1+\frac{b_m^2}{b^2}\right)\approx9.5\times10^4\ \mathrm{nm^2}.
\]

Although charged centres are five times rarer, their scattering rate at this energy is about 3.9 times that of the neutral donors if \(47.2\,a^{*2}\) is used for the latter, or about 2.3 times if the momentum-transfer value \(82\,a^{*2}\), the proper comparison, is used. The figure is rough, because \(b\) and \(b_m\) are comparable and the result depends on the cutoff.

**Comparison with a real layer.** The isotropic mass suits the conduction-band minimum of GaAs. The assumption that fails most strongly is that neutral donors act alone: charged centres raise the total momentum-relaxation rate at \(1.5k_BT\) to roughly three times the neutral part. The neutral-donor mobility is therefore one component, not a prediction for the layer. Next comes the zero-energy limit, which at this energy overstates neutral scattering by a factor of just under two in the total cross-section and 1.7 in the momentum-transfer cross-section. Nonparabolicity, of order \(E/E_g\approx4\times10^{-4}\) for a gap of roughly 1.5 eV, and degeneracy, with free density \(10^{-6}\) of the band's effective density of states, are negligible. The donor spacing is 215 nm, or 3.5 singlet lengths, so treating donors as independent is reasonable but not a strict limit. Lattice vibrations are also left out. At this temperature they act mainly through the piezoelectric field, and typical GaAs constants give a rate of a few tenths of the neutral-donor rate. The short-range potential of the particular donor atom is not included or sized.

In Si and Ge, anisotropic masses and several valleys change both the two-electron problem and the counting of symmetric and antisymmetric states. The value \(141.5\,a^{*2}\) cannot be carried over by changing \(a^*\) alone. The numerical output lists the main computed values.

## Numbers as computed

```
singlet, triplet lengths (input): 5.97, 1.77 a*
a_s^2, 3 a_t^2: 35.641, 9.399 a*^2
singlet part of sigma_0: 111.97 a*^2
triplet part of sigma_0: 29.53 a*^2
sigma_0 by formula: 141.50 a*^2
sigma_0 by explicit spin sum: 141.50 a*^2
range from rounding of lengths: 141.14 to 141.85 a*^2
spin-exchange part, antiparallel: 27.71 a*^2
wrong value from squared mean length: 99.93 a*^2
static-potential test length: -9.447 a*
its sigma at k=0.005, 4 pi a^2: 1118.6, 1121.5 a*^2
its sigma at k=0.03, unitary form: 1025.7, 1038.1 a*^2
Kohn lengths, full basis: 5.9719, 1.7756 a*
Kohn lengths, smaller basis: 5.9726, 1.7758 a*
static-exchange lengths: 8.118, 2.349 a*
sigma_0 from full Kohn lengths: 141.75 a*^2
sigma_0 from static exchange: 259.03 a*^2
singlet second-electron binding: 0.05550 Ry*
basis functions: 68
example mass, permittivity: 0.067, 12.9 (relative)
temperature: 4.2 K
donors, acceptors: 1.10e+14, 1.00e+13 cm^-3
neutral, ionised centres: 1.000e+14, 2.000e+13 cm^-3
effective Bohr radius: 10.189 nm
effective Rydberg: 5.478 meV
sigma_0 in the example: 14688 nm^2
zero-energy mean free path: 681 nm
energy 1.5 kT: 0.543 meV
k a*, k a_s, k a_t at 1.5 kT: 0.315, 1.879, 0.557
sigma at 1.5 kT, unitary estimate: 47.2 a*^2
sigma at 1.5 kT, Erginsoy: 63.5 a*^2
T where estimate is 10% below sigma_0: 0.1670 K
neutral-only mobility, constant sigma: 3.084e+05 cm2/Vs
neutral-only mobility, sigma(E): 1.044e+06 cm2/Vs
donor polarisability: 4.500 a*^3
polarisation shift of length at 1.5 kT: 1.484 a*
shift relative to a_t: 0.84
polarisation p-wave sigma: 3.31 a*^2
ionised-centre sigma (rough): 9.55e+04 nm^2
ionised/neutral scattering rate (rough): 3.9
neutral-donor spacing: 215 nm
spacing over a_s: 3.54
free electrons, n/Nc: 9.63e+08 cm^-3, 1.3e-06
energy/gap (gap 1.5 eV, rough): 3.6e-04
```
